# Sea-averaged inverse curvature and the Drude weight of a Kane band: a numerical check

```python
"""
Result under test: for an isotropic band E(k) filled up to k_F at zero temperature,
the sea average of (1/hbar^2) d2E/dk_i dk_j equals delta_ij / m_p(k_F), where
m_p = hbar^2 k / (dE/dk) is the momentum mass.  The Drude weight is then
D = pi n e^2 / m_p, with Re sigma(omega) = D delta(omega) in the clean limit.
Kane band: E (1 + alpha E) = hbar^2 k^2 / (2 m_edge), m_p = m_edge (1 + 2 alpha E_F).
Units inside: energy eV, wave number 1/nm, mass in free-electron masses m0.
HB2 = hbar^2/m0 in eV nm^2.
"""
import numpy as np
from scipy import constants as c
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

HB2 = c.hbar**2 / c.m_e / c.e * 1e18
COULOMB = c.e / (4 * np.pi * c.epsilon_0) * 1e9      # e^2/(4 pi eps0), eV nm
HBAR_EVS = c.hbar / c.e

# Rough typical parameters for heavily doped n-type InGaAs on InP
m_edge, alpha, density_cm3 = 0.04, 1.2, 5e18
tau, eps_background = 1e-13, 12.0
gap, split_off = 0.75, 0.35
l_offset, l_dos_mass = 0.5, 0.6
temperature, field = 300.0, 1e5                      # K, V/m
density = density_cm3 * 1e-21                        # 1/nm^3


def kane(k):
    return (np.sqrt(1 + 2 * alpha * HB2 * k**2 / m_edge) - 1) / (2 * alpha)


def kane_k(energy):
    return np.sqrt(2 * m_edge * energy * (1 + alpha * energy) / HB2)


def slope(fn, k, h=1e-3):
    return (fn(k + h) - fn(k - h)) / (2 * h)


def fermi_k(n):
    return (3 * np.pi**2 * n)**(1 / 3)


kF = fermi_k(density)
EF = kane(kF)
m_p = m_edge * (1 + 2 * alpha * EF)
m_l = m_edge * (1 + 2 * alpha * EF)**3
curv_F = (kane(kF + 1e-3) - 2 * kane(kF) + kane(kF - 1e-3)) / 1e-6
assert abs(HB2 * kF / slope(kane, kF) / m_p - 1) < 1e-5
assert abs(HB2 / curv_F / m_l - 1) < 1e-4

# Quadrature directions and points of the filled ball; weights sum to one
u, wu = np.polynomial.legendre.leggauss(16)
phi = 2 * np.pi * (np.arange(24) + 0.5) / 24
U, PHI = np.meshgrid(u, phi, indexing="ij")
S = np.sqrt(1 - U**2)
dirs = np.stack([S * np.cos(PHI), S * np.sin(PHI), U], -1).reshape(-1, 3)
w_dir = np.repeat(wu / 2, 24) / 24
x, wx = np.polynomial.legendre.leggauss(24)
r, w_r = (x + 1) / 2, wx / 2 * 3 * ((x + 1) / 2)**2
ball = (kF * r[:, None, None] * dirs[None]).reshape(-1, 3)
w_ball = (w_r[:, None] * w_dir[None]).ravel()


def kane_vec(p):
    return kane(np.linalg.norm(p, axis=-1))


def hessian_average(fn, pts, weights, h=5e-4):
    out = np.zeros((3, 3))
    step = h * np.eye(3)
    for i in range(3):
        for j in range(3):
            a, b = step[i], step[j]
            d2 = fn(pts + a + b) - fn(pts + a - b) - fn(pts - a + b) + fn(pts - a - b)
            out[i, j] = weights @ d2 / (4 * h * h)
    return out


# Test: full Cartesian tensor averaged over the sea
tensor = hessian_average(kane_vec, ball, w_ball) / HB2
tensor_error = np.max(np.abs(tensor * m_p - np.eye(3)))
assert tensor_error < 1e-5


# Test: radial averages in d dimensions, other bands, a cone and a shell
def sea_average(fn, k_out, d, k_in=0.0, h=1e-3):
    y, wy = np.polynomial.legendre.leggauss(40)
    k = k_in + (k_out - k_in) * (y + 1) / 2
    first = slope(fn, k, h)
    second = (fn(k + h) - 2 * fn(k) + fn(k - h)) / h**2
    weight = wy * k**(d - 1)
    return weight @ ((second + (d - 1) * first / k) / d) / weight.sum()


for d in (1, 2, 3):
    assert abs(sea_average(kane, kF, d) * m_p / HB2 - 1) < 1e-5


def cone(k):
    return 0.7 * k


for d in (2, 3):
    assert abs(sea_average(cone, kF, d) / (0.7 / kF) - 1) < 1e-6
assert abs(sea_average(cone, kF, 1)) < 1e-6          # kink at k = 0 is missed


def hat(k):
    return -k**2 + k**4


k_in, k_out = np.sqrt((1 - np.sqrt(0.6)) / 2), np.sqrt((1 + np.sqrt(0.6)) / 2)
assert abs(hat(k_in) - hat(k_out)) < 1e-12
shell = (k_out**2 * slope(hat, k_out) - k_in**2 * slope(hat, k_in)) / (k_out**3 - k_in**3)
shell_numeric = sea_average(hat, k_out, 3, k_in)
assert abs(shell_numeric / shell - 1) < 1e-4
assert abs(shell_numeric / (slope(hat, k_out) / k_out) - 1) > 0.05


# Test: current of a rigidly displaced Fermi sphere
def drift_inverse_mass(q, h=1e-3):
    ez = np.array([0.0, 0.0, 1.0])
    def mean_slope(s):
        return w_ball @ (kane_vec(ball + (s + h) * ez) - kane_vec(ball + (s - h) * ez)) / (2 * h)
    return (mean_slope(q) - mean_slope(-q)) / (2 * q) / HB2


linear_drift = drift_inverse_mass(1e-3)
assert abs(linear_drift * m_p - 1) < 1e-5

# Test: Fermi-surface form from the density of states
dE = 1e-4
dos = (kane_k(EF + dE)**3 - kane_k(EF - dE)**3) / (3 * np.pi**2) / (2 * dE)
surface_form = dos * slope(kane, kF)**2 / 3 / HB2
assert abs(surface_form / (density / m_p) - 1) < 1e-5

# Test: area under the relaxation-time conductivity in units of n e^2/m_p
area = quad(lambda z: (1 / (1 - 1j * z)).real, -np.inf, np.inf)[0]
assert abs(area - np.pi) < 1e-7

# Test: curvature from interband matrix elements of a two-band Kane Hamiltonian
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]], complex)
coupling = np.sqrt(HB2 / (2 * m_edge * alpha))
vel = coupling * np.array([np.kron(pauli[0], s) for s in pauli])
H = np.einsum("pi,iab->pab", ball, vel) + np.kron(pauli[2], np.eye(2)) / (2 * alpha)
levels, vecs = np.linalg.eigh(H)
assert np.max(np.abs(levels[:, 3] - 1 / (2 * alpha) - kane_vec(ball))) < 1e-10
V = np.array([vecs[:, :, 2:].conj().transpose(0, 2, 1) @ v @ vecs[:, :, :2] for v in vel])
gaps = levels[:, 2:, None] - levels[:, None, :2]
interband = np.einsum("p,ipnm,jpnm->ij", w_ball, V / gaps, V.conj()).real / HB2
assert np.max(np.abs(interband * m_p - np.eye(3))) < 1e-7

# Finite temperature at fixed density: sea form against surface form
kT = c.k * temperature / c.e
y, wy = np.polynomial.legendre.leggauss(400)
kg, wg = y + 1, wy
Eg = kane(kg)
mass_g = m_edge * (1 + 2 * alpha * Eg)
curv_g = 1 / (m_edge * (1 + 2 * alpha * Eg)**3)


def thermal_density(mu):
    return wg @ (kg**2 * expit((mu - Eg) / kT)) / np.pi**2


mu = brentq(lambda z: thermal_density(z) - density, -0.5, 0.8, xtol=1e-13)
f = expit((mu - Eg) / kT)
inv_T = wg @ (kg**2 * f * (curv_g + 2 / mass_g) / 3) / np.pi**2 / density
minus_df = f * (1 - f) / kT * HB2 * kg / mass_g
inv_T_surface = wg @ (minus_df * kg**3 / (3 * np.pi**2) / mass_g) / density
assert abs(inv_T / inv_T_surface - 1) < 1e-8

# Split-off band and free-electron term: three-level Kane matrix, same edge mass
E_P = (1 / m_edge - 1) / (2 / (3 * gap) + 1 / (3 * (gap + split_off)))


def kane3(k):
    k = np.asarray(k, float)
    pk = np.sqrt(HB2 * E_P / 2) * k
    M = np.zeros(k.shape + (3, 3))
    M[..., 0, 1] = M[..., 1, 0] = np.sqrt(2 / 3) * pk
    M[..., 0, 2] = M[..., 2, 0] = -np.sqrt(1 / 3) * pk
    M[..., 1, 1], M[..., 2, 2] = -gap, -gap - split_off
    return np.linalg.eigvalsh(M)[..., -1] + HB2 * k**2 / 2


assert abs(2 * kane3(1e-3) / 1e-6 / HB2 * m_edge - 1) < 1e-4
m_p3 = HB2 * kF / slope(kane3, kF)
assert abs(sea_average(kane3, kF, 3) * m_p3 / HB2 - 1) < 1e-5

# Cubic warping: E(k) [1 + w (x^4 + y^4 + z^4 - 3/5)] at fixed density
quartic = (dirs**4).sum(1)
K4 = quartic - 0.6
gradK2 = 16 * ((dirs**6).sum(1) - quartic**2)


def warped(w):
    scale = 1 + w * K4
    level = brentq(lambda e: w_dir @ kane_k(e / scale)**3 - kF**3, EF / 2, 2 * EF, xtol=1e-14)
    k = kane_k(level / scale)
    e = kane(k)
    radial = HB2 * k / (m_edge * (1 + 2 * alpha * e)) * scale
    flux = k**2 * (radial + (w * e / k)**2 * gradK2 / radial)
    return w_dir @ flux / kF**3 / HB2, k


def warped_energy(p, w):
    k = np.linalg.norm(p, axis=-1)
    return kane(k) * (1 + w * ((p**4).sum(-1) / k**4 - 0.6))


warp = 0.1
inv_warp, k_surface = warped(warp)
pts = (r[:, None, None] * (k_surface[:, None] * dirs)[None]).reshape(-1, 3)
w_pts = (w_r[:, None] * (w_dir * k_surface**3 / kF**3)[None]).ravel()
volume_warp = np.trace(hessian_average(lambda p: warped_energy(p, warp), pts, w_pts)) / 3 / HB2
assert abs(volume_warp / inv_warp - 1) < 1e-4
change_warp = inv_warp * m_p - 1
change_half = warped(warp / 2)[0] * m_p - 1
assert abs(change_warp / change_half - 4) < 0.4      # no first-order effect

# Remaining sizes
kT_J = c.k * temperature
N_L = 2 * (l_dos_mass * c.m_e * kT_J / (2 * np.pi * c.hbar**2))**1.5 * 1e-27
l_fraction = N_L * np.exp(-(l_offset - mu) / kT) / density
q_field = field * tau / HBAR_EVS * 1e-9
drift_change = drift_inverse_mass(q_field) / linear_drift - 1
exchange = COULOMB * kF / (np.pi * eps_background)


def drude_weight(n_cm3, mass):                       # S/(cm s)
    return np.pi * n_cm3 * 1e6 * c.e**2 / (mass * c.m_e) / 100


D = drude_weight(density_cm3, m_p)
plasma = HBAR_EVS * np.sqrt(density_cm3 * 1e6 * c.e**2
                            / (c.epsilon_0 * eps_background * m_p * c.m_e))

print(f"Band-edge mass (input): {m_edge:.3f} m0")
print(f"Nonparabolicity alpha (input): {alpha:.2f} 1/eV")
print(f"Electron density (input): {density_cm3:.2e} cm^-3")
print(f"Relaxation time (input): {tau*1e12:.2f} ps")
print(f"Background relative permittivity (input): {eps_background:.1f}")
print(f"Fermi wave number: {kF:.4f} 1/nm")
print(f"Parabolic energy hbar^2 kF^2/(2 m_edge): {HB2*kF**2/(2*m_edge):.4f} eV")
print(f"Fermi energy above band edge: {EF:.4f} eV")
print(f"Factor 1 + 2 alpha E_F: {1+2*alpha*EF:.4f}")
print(f"Momentum mass at Fermi surface: {m_p:.5f} m0")
print(f"Radial curvature mass at Fermi surface: {m_l:.5f} m0")
print(f"Inverse momentum mass: {1/m_p:.4f} 1/m0")
print(f"Sea average of W_xx, W_yy, W_zz: {tensor[0,0]:.4f} {tensor[1,1]:.4f} {tensor[2,2]:.4f} 1/m0")
print(f"Largest tensor deviation times m_p: {tensor_error:.1e}")
print(f"Trace/3 of W at Fermi surface only: {(1/m_l+2/m_p)/3:.4f} 1/m0")
print(f"Interband-sum average of W_zz: {interband[2,2]:.4f} 1/m0")
print(f"Displaced-sphere inverse mass: {linear_drift:.4f} 1/m0")
print(f"Density-of-states form divided by n: {surface_form/density:.4f} 1/m0")
print(f"Drude weight D: {D:.4e} S/(cm s)")
print(f"D with band-edge mass, relative to true D: {m_p/m_edge:.4f}")
print(f"D with radial curvature mass, relative to true D: {m_p/m_l:.4f}")
print(f"DC conductivity: {D*tau/np.pi:.1f} S/cm")
print(f"Mobility: {c.e*tau/(m_p*c.m_e)*1e4:.0f} cm^2/(V s)")
print(f"Screened plasma energy: {plasma:.4f} eV")
for n_row in (1e18, 5e18, 1e19):
    e_row = kane(fermi_k(n_row * 1e-21))
    m_row = m_edge * (1 + 2 * alpha * e_row)
    print(f"n = {n_row:.0e} cm^-3: E_F = {e_row:.4f} eV, m_p = {m_row:.5f} m0, "
          f"D = {drude_weight(n_row, m_row):.3e} S/(cm s)")
print(f"Temperature of use (input): {temperature:.0f} K")
print(f"Chemical potential at that temperature: {mu:.4f} eV")
print(f"Thermal change of D at fixed density and band parameters: {100*(inv_T*m_p-1):.2f} %")
print(f"Gap and split-off energy (inputs): {gap:.2f} {split_off:.2f} eV")
print(f"Kane energy E_P fitted to edge mass: {E_P:.2f} eV")
print(f"Momentum mass, three-level Kane matrix: {m_p3:.5f} m0")
print(f"Resulting change of D: {100*(m_p/m_p3-1):.2f} %")
print(f"Warping amplitude (input): {warp:.2f}")
print(f"Energy spread over directions from warping: {100*warp*(0.4+4/15):.1f} %")
print(f"Warping change of D: {100*change_warp:.3f} %; at half amplitude: {100*change_half:.3f} %")
print(f"L-valley offset and total DOS mass (inputs): {l_offset:.2f} eV, {l_dos_mass:.2f} m0")
print(f"L-valley electron fraction: {l_fraction:.1e}")
print(f"Drift field (input): {field*1e-5:.1f} kV/cm")
print(f"Sphere displacement over kF: {q_field/kF:.4f}")
print(f"Change of current per displacement: {100*drift_change:.3f} %")
print(f"Exchange scale e^2 kF/(4 pi^2 eps0 eps): {exchange:.4f} eV")
print(f"Exchange scale over Fermi energy: {exchange/EF:.3f}")
print(f"Lower bound of interband onset for independent electrons at zero temperature, gap + E_F: {gap+EF:.3f} eV")
print(f"Level broadening hbar/tau: {HBAR_EVS/tau*1e3:.2f} meV")
print(f"Shell example, sea average: {shell_numeric:.4f}; outer-surface value alone: "
      f"{slope(hat, k_out)/k_out:.4f} (model units)")
print("finished without a failed check")
```

Output:

```
Band-edge mass (input): 0.040 m0
Nonparabolicity alpha (input): 1.20 1/eV
Electron density (input): 5.00e+18 cm^-3
Relaxation time (input): 0.10 ps
Background relative permittivity (input): 12.0
Fermi wave number: 0.5290 1/nm
Parabolic energy hbar^2 kF^2/(2 m_edge): 0.2666 eV
Fermi energy above band edge: 0.2124 eV
Factor 1 + 2 alpha E_F: 1.5098
Momentum mass at Fermi surface: 0.06039 m0
Radial curvature mass at Fermi surface: 0.13766 m0
Inverse momentum mass: 16.5586 1/m0
Sea average of W_xx, W_yy, W_zz: 16.5586 16.5586 16.5586 1/m0
Largest tensor deviation times m_p: 3.3e-07
Trace/3 of W at Fermi surface only: 13.4604 1/m0
Interband-sum average of W_zz: 16.5586 1/m0
Displaced-sphere inverse mass: 16.5585 1/m0
Density-of-states form divided by n: 16.5585 1/m0
Drude weight D: 7.3295e+16 S/(cm s)
D with band-edge mass, relative to true D: 1.5098
D with radial curvature mass, relative to true D: 0.4387
DC conductivity: 2333.1 S/cm
Mobility: 2912 cm^2/(V s)
Screened plasma energy: 0.0975 eV
n = 1e+18 cm^-3: E_F = 0.0829 eV, m_p = 0.04796 m0, D = 1.846e+16 S/(cm s)
n = 5e+18 cm^-3: E_F = 0.2124 eV, m_p = 0.06039 m0, D = 7.329e+16 S/(cm s)
n = 1e+19 cm^-3: E_F = 0.3087 eV, m_p = 0.06964 m0, D = 1.271e+17 S/(cm s)
Temperature of use (input): 300 K
Chemical potential at that temperature: 0.2075 eV
Thermal change of D at fixed density and band parameters: -1.60 %
Gap and split-off energy (inputs): 0.75 0.35 eV
Kane energy E_P fitted to edge mass: 20.14 eV
Momentum mass, three-level Kane matrix: 0.05877 m0
Resulting change of D: 2.76 %
Warping amplitude (input): 0.10
Energy spread over directions from warping: 6.7 %
Warping change of D: 0.163 %; at half amplitude: 0.041 %
L-valley offset and total DOS mass (inputs): 0.50 eV, 0.60 m0
L-valley electron fraction: 2.8e-05
Drift field (input): 1.0 kV/cm
Sphere displacement over kF: 0.0287
Change of current per displacement: -0.015 %
Exchange scale e^2 kF/(4 pi^2 eps0 eps): 0.0202 eV
Exchange scale over Fermi energy: 0.095
Lower bound of interband onset for independent electrons at zero temperature, gap + E_F: 0.962 eV
Level broadening hbar/tau: 6.58 meV
Shell example, sea average: 1.6961; outer-surface value alone: 1.5492 (model units)
finished without a failed check
```
